## Appendix A. Defect total and missing-contact fraction inferred from partially reviewed counts

### A.1 Model and conventions

An inspection tool scans the same number $N_c$ of contacts in the DRAM arrays of every wafer and flags $N$ defects. The type of a flagged defect becomes known when it is reviewed. The model has four premises.

1. The total $N$ is Poisson distributed with mean $L$. Wafers are independent and share the same $L$.
2. Each flagged defect is a missing contact with probability $q$, where $0<q<1$, independently of the other defects and of $N$. Every missing contact in the scanned area is flagged.
3. A fixed number $m>1$ of the flagged defects is drawn for review, at random and without replacement. If $N<m$, all $N$ are reviewed.
4. Review assigns the types without error.

If $k$ of the reviewed defects are missing contacts, the count reported for the wafer is

$$T=N\,\frac{k}{\min(m,N)},\tag{A1}$$

with $T=0$ for $N=0$. Its mean is written $\lambda$, its variance $v$, and its dispersion ratio $F=v/\lambda$. These quantities refer to repetition over wafers, so they include the fluctuation of the true number $K$ of missing contacts. Uncertainties are one standard deviation, propagated to first order.

The inverse problem is to recover $L$ and $q$ from the mean and variance of $T$ when the separate values of $N$ and $k$ have not been kept.

### A.2 Variance of the reported count

The draw takes no account of type, so the reviewed defects retain their independent types. For given $N$, the number $k$ is therefore binomial with $\min(m,N)$ trials and probability $q$. For $N>0$,

$$\mathrm E[T\mid N]=qN,\qquad \mathrm{Var}(T\mid N)=q(1-q)\,\frac{N^2}{\min(m,N)}.\tag{A2}$$

Averaging the first relation gives $\lambda=qL$. The factor $N^2/\min(m,N)$ equals $N^2/m$ for $N\ge m$ and exceeds it by $N(m-N)/m$ for $N<m$. With $\mathrm{Var}\,N=L$ and $\mathrm E[N^2]=L^2+L$, the law of total variance yields

$$v=q^2L+\frac{q(1-q)(L^2+L)}{m}+\Delta,\qquad 0\le\Delta\le\frac{q(1-q)\,m}{4}\,P.\tag{A3}$$

Here $P=\Pr(N<m)$, the term $\Delta$ collects the excess from wafers with $N<m$, and its bound follows from $N(m-N)\le m^2/4$. We set $\Delta=0$ and evaluate the bound after the inversion. The relative variance is then

$$\frac{v}{\lambda^2}=\frac{(1-q)(1+1/L)}{q\,m}+\frac1L.\tag{A4}$$

The first term comes from the estimated fraction and the second from the Poisson total. Multiplication by $\lambda=qL$ gives two equivalent forms of the dispersion ratio:

$$F=q+\frac{(1-q)(L+1)}{m}=1+\frac{(1-q)(L+1-m)}{m}.\tag{A5}$$

By the thinning theorem for Poisson counts, $K$ is Poisson with mean and variance $\lambda$. A random draw gives $\mathrm E[T\mid N,K]=K$, so $T-K$ is uncorrelated with $K$ and $v=\lambda+\mathrm E[(T-K)^2]$. In the last form of (A5), the 1 is thus the fluctuation of the true count, and the remainder is the mean-square error of partial review divided by $\lambda$. This remainder depends on $q$ at fixed $\lambda$, which allows $q$ and $L$ to be separated.

### A.3 Data

The following values were made for the exercise. Three independent series of $n$ = 400 wafers each come from the same process, with $N_c$ = 2.0 × 10⁹ contacts scanned per wafer. The series differ in review size. Each record consists of the sample mean $\bar T$ and the sample variance $s^2$, the latter formed with divisor $n-1$.

| Series | Review size $m$ | Mean $\bar T$ | Variance $s^2$ |
|---|---|---|---|
| 1 | 20 | 60.7 | 421 |
| 2 | 50 | 59.6 | 195 |
| 3 | 100 | 60.3 | 99 |

The means are rounded to steps of $w_T$ = 0.1 and the variances to steps of $w_v$ = 1. The quantities sought are $q$, $L$, the probability that a contact is missing, and the review size at which partial review contributes half of the variance.

### A.4 Inversion

Substituting $L=\lambda/q$ in (A5) gives

$$mF=(m-1)\,q+\frac{\lambda}{q}+1-\lambda.\tag{A6}$$

Multiplication by $q$ turns this into a quadratic,

$$(m-1)\,q^2-Bq+\lambda=0,\qquad B=mF+\lambda-1.\tag{A7}$$

Its left side equals $\lambda>0$ at $q=0$ and $m(1-F)$ at $q=1$, and it grows without bound at large $q$. For $F>1$ one root therefore lies between 0 and 1, and the other lies above 1 and cannot be a probability. The admissible solution is

$$q=\frac{2\lambda}{B+G},\qquad L=\frac{B+G}{2},\qquad G=\sqrt{B^2-4(m-1)\lambda}.\tag{A8}$$

Since $(m-1)q=(B-G)/2$, the square root can also be written $G=L-(m-1)q$.

The method of moments sets $\lambda=\bar T$ and $v=s^2$. All three series have $F>1$, and each gives its own solution:

| Series | $F$ | $G$ | $q$ | $L$ |
|---|---|---|---|---|
| 1 | 6.94 | 186.4 | 0.315 | 192.4 |
| 2 | 3.27 | 194.1 | 0.286 | 208.2 |
| 3 | 1.64 | 161.4 | 0.313 | 192.5 |

At these estimates the largest of the three probabilities $P$ is 8.0 × 10⁻¹⁴. The bound in (A3) then limits $\Delta/v$ to 4.4 × 10⁻¹⁵, which is below the rounding of the data. The solutions are thus consistent with the premise $\Delta=0$.

### A.5 Propagation of the errors

**Sensitivities.** The differential of (A6) at fixed $m$ is

$$m\,dF=-G\,d\ln q+(1-q)L\,d\ln\lambda.$$

Inserting $dF=F\,(d\ln v-d\ln\lambda)$ and using $\ln L=\ln\lambda-\ln q$ gives

$$d\ln q=a\,d\ln\lambda-b\,d\ln v,\qquad d\ln L=(1-a)\,d\ln\lambda+b\,d\ln v,\tag{A9}$$

with

$$b=\frac{mF}{G},\qquad a=b+\frac{(1-q)L}{G}.\tag{A10}$$

Both coefficients are positive. A sample variance that is too high makes $q$ too low and $L$ too high by the same relative amount. At fixed $q$ and $L$, the numerator $mF=qm+(1-q)(L+1)$ rises with $m$ while $G$ falls, so $b$ increases with the review size.

**Errors of the data.** Let $\mu_3$ and $\mu_4$ be the third and fourth central moments of $T$. We use the sampling formulas for the mean and variance of $n$ independent, identically distributed values with finite fourth moment. Rounding to a step $w$ is treated as an independent uniform error of variance $w^2/12$. To first order, the covariance matrix $\Sigma$ of $(\ln\bar T,\ln s^2)$ has the elements

$$\Sigma_{11}=\frac{1}{\lambda^2}\left(\frac vn+\frac{w_T^2}{12}\right),\qquad \Sigma_{12}=\frac{\mu_3}{n\lambda v},$$

$$\Sigma_{22}=\frac1n\left(\frac{\mu_4}{v^2}-\frac{n-3}{n-1}\right)+\frac{w_v^2}{12\,v^2}.\tag{A11}$$

**Higher moments.** On a wafer with $N<m$, imagine the review filled up to $m$ with fictitious defects of independent type, and replace (A1) by $T=Nk/m$. Then $k$ is binomial with $m$ trials and independent of $N$, and the variance is (A3) with $\Delta=0$. Wafers with $N\ge m$ are unaffected. On the others both versions of $T$ lie between 0 and $m$, so the raw moment of order $r$ changes by at most $m^rP$.

In this independent form of the model the raw moments factorise:

$$M_r=\mathrm E[T^r]=\frac{\mathrm E[N^r]\,\mathrm E[k^r]}{m^r}.\tag{A12}$$

For a count with factorial moments $f_j$, the first four raw moments are

$$f_1,\qquad f_2+f_1,\qquad f_3+3f_2+f_1,\qquad f_4+6f_3+7f_2+f_1.$$

The Poisson total has $f_j=L^j$, and the binomial count has $f_j=m(m-1)\cdots(m-j+1)\,q^j$. The central moments follow as

$$\mu_3=M_3-3M_2M_1+2M_1^3,\qquad \mu_4=M_4-4M_3M_1+6M_2M_1^2-3M_1^4.\tag{A13}$$

They are evaluated at each series' own $q$ and $L$. The bound $m^4P$ on the change of the fourth raw moment is at most 2.7 × 10⁻¹⁰ times $\mu_4$.

**Errors of the parameters.** By (A9), the covariance matrix of $\theta=(\ln\lambda,\ln q)^{\mathsf T}$ is

$$C=J\,\Sigma\,J^{\mathsf T},\qquad J=\begin{pmatrix}1&0\\ a&-b\end{pmatrix}.\tag{A14}$$

The relative errors of the two parameters are therefore given by

$$\left(\frac{\sigma_q}{q}\right)^2=C_{22}=a^2\Sigma_{11}-2ab\,\Sigma_{12}+b^2\Sigma_{22},$$

$$\left(\frac{\sigma_L}{L}\right)^2=C_{11}+C_{22}-2C_{12}.\tag{A15}$$

In the table, $\rho=\Sigma_{12}/\sqrt{\Sigma_{11}\Sigma_{22}}$ is the correlation between the two data of a series.

| Series | $a$ | $b$ | $\sqrt{\Sigma_{11}}$ (%) | $\sqrt{\Sigma_{22}}$ (%) | $\rho$ | $\sigma_q/q$ (%) | $\sigma_L/L$ (%) |
|---|---|---|---|---|---|---|---|
| 1 | 1.45 | 0.74 | 1.69 | 7.1 | 0.18 | 5.4 | 5.2 |
| 2 | 1.61 | 0.84 | 1.17 | 7.2 | 0.16 | 6.1 | 6.0 |
| 3 | 1.84 | 1.02 | 0.83 | 7.2 | 0.15 | 7.3 | 7.3 |

In each series the term $b^2\Sigma_{22}$ outweighs the magnitudes of the other two terms of $C_{22}$ together, so the error of $q$ comes mainly from the sample variance. The smallest review size gives the least precise $\lambda$ but the most precise $q$, because the information on $q$ is carried by the scatter that partial review adds.

### A.6 Combined estimate

The three estimates $\theta_i$ are independent and have covariance matrices $C_i$, which are held fixed as weights. Minimising

$$\chi^2=\sum_i(\theta_i-\theta)^{\mathsf T}C_i^{-1}(\theta_i-\theta)$$

with respect to $\theta$ gives the combined estimate and its covariance matrix:

$$\hat\theta=\hat C\sum_iC_i^{-1}\theta_i,\qquad \hat C=\Big(\sum_iC_i^{-1}\Big)^{-1}.\tag{A16}$$

Applying (A15) to $\hat C$ yields the following results.

| Quantity | Estimate |
|---|---|
| Mean number of missing contacts, $\lambda$ | 60.2 ± 0.4 |
| Missing-contact fraction, $q$ | 0.305 ± 0.011 |
| Mean number of flagged defects, $L$ | 198 ± 7 |

The probability that a scanned contact is missing is $\lambda/N_c$ = 3.01 × 10⁻⁸, with a relative error of 0.63 %.

Six data have determined two parameters. In the large-$n$ limit, where the estimates are normally distributed, the minimum of $\chi^2$ follows a chi-square law with 4 degrees of freedom. Its value here is 2.2, below the expectation of 4, so a single pair $(q,L)$ accounts for all three review sizes.

### A.7 Sensitivity to a varying defect level

To find how a departure from premise 1 carries through, let the Poisson mean vary independently from wafer to wafer about $L$, with relative standard deviation $c$ and with $q$ fixed. Both $\mathrm{Var}\,N$ and $\mathrm E[N^2]$ grow by $c^2L^2$. In the independent form of the model, $\lambda$ is unchanged and $v$ grows by $c^2L^2\,[q^2+q(1-q)/m]$. By (A9), an inversion that ignores this variation is shifted, to first order in $c^2$, by

$$\delta\ln q=-\delta\ln L=-\frac{c^2L\,(mq+1-q)}{G}.\tag{A17}$$

For an assumed model value $c$ = 0.05, the inferred $q$ is too low by 1.8 % in series 1, 4.0 % in series 2 and 9.5 % in series 3. The shift is smaller than the statistical error in series 1 and larger than it in series 3. The estimates of Section A.6 and their consequences below are conditional on $c=0$.

### A.8 Consequences for the review size

The two terms of (A4) are equal at

$$m^\ast=\frac{(L+1)(1-q)}{q},\tag{A18}$$

which approaches $L(1-q)/q$ in ratio as $L$ grows. This crossover lies at or below the mean total if and only if $q\ge(L+1)/(2L+1)$, a threshold above 1/2. The inferred parameters give $m^\ast$ = 450, more than twice the mean number of defects available for review.

For $q<1/2$ no review size makes the fraction term the smaller one. Indeed, $N^2/\min(m,N)\ge N$ in (A2), so that term, with $\Delta$ included, is at least $(1-q)/(qL)$ and hence exceeds $1/L$. Complete review attains this lower limit and leaves the relative variance $(1-q)/(qL)+1/L=1/\lambda$.

The gain available from further review is therefore measured against $1/\lambda$. The removable part of the variance equals the part that remains when $F=2$, which by (A5) occurs at

$$m_{1/2}=\frac{(1-q)(L+1)}{2-q}.\tag{A19}$$

Beyond this size, even complete review removes less than half of the variance. With $L=\lambda/q$, logarithmic differentiation gives

$$d\ln m_{1/2}=\frac{L}{L+1}\,d\ln\lambda-\left[\frac{L}{L+1}+\frac{q}{(1-q)(2-q)}\right]d\ln q.\tag{A20}$$

If $g$ is the column of these two coefficients, signs included, the relative variance of $m_{1/2}$ is $g^{\mathsf T}\hat Cg$. The result is $m_{1/2}$ = 81 ± 4. It lies between the review sizes of series 2 and 3, whose observed dispersion ratios lie above and below 2, respectively.

At the combined estimates, the relative standard deviation of a single wafer's reported count is 34.6 % with 20 defects reviewed. It falls to 18.2 % at $m_{1/2}$ and to 12.9 % when every flagged defect is reviewed.